# Bradley–Harper Ripple Wavelength from Sputtering and Surface Diffusion: verification in Python

```python
# Result under test: sputtering (Gaussian energy cloud) plus surface diffusion
# gives the growth rate R = Kx kx^2 + Ky ky^2 - B k^4, which is greatest at the
# wavelength 2 pi sqrt(2B/K), K = max(Kx, Ky), with R* = K^2/(4B).
# Symbols: theta = incidence angle from the mean normal, beam projection along +x;
# depth = mean energy depth along the path; alpha, beta = cloud widths along and
# across the path; J = ion flux; omega = atomic volume; B = diffusion coefficient
# of the fourth-derivative term. Internal units: nm, s, eV, K.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e                       # eV/K
# Assumed round values for nickel under about 1 keV argon ions; the ripple
# orientation depends on the assumed depth and elongated shape of the cloud
depth, alpha, beta = 1.5, 0.8, 0.6           # nm
yield_normal = 2.0                           # atoms per ion at normal incidence
flux_cm = 1e15                               # ions per cm^2 per s
J = flux_cm * 1e-14                          # ions per nm^2 per s
lattice = 0.352                              # nm, fcc cube edge
omega = lattice**3 / 4                       # nm^3
site_density = omega**(-2 / 3)               # nm^-2
gamma_SI = 2.0                               # J/m^2
gamma = gamma_SI / const.e * 1e-18           # eV/nm^2
D0_cm, barrier = 1e-3, 1.2                   # cm^2/s, eV
temperature = 600.0                          # K
theta = np.radians(45.0)


def diffusivity(T, Q=barrier):
    return D0_cm * 1e14 * np.exp(-Q / (kB * T))


def diffusion_B(T, Q=barrier):
    return diffusivity(T, Q) * site_density * gamma * omega**2 / (kB * T)


def depth_variance(th):
    return (alpha * np.cos(th))**2 + (beta * np.sin(th))**2


def sputter_yield(th):
    var = depth_variance(th)
    return yield_normal * alpha / np.sqrt(var) * np.exp(
        depth**2 / (2 * alpha**2) - (depth * np.cos(th))**2 / (2 * var))


def flat_speed(th):
    return J * omega * sputter_yield(th) * np.cos(th)


def offset_moments(th):
    var = depth_variance(th)
    return -depth * np.sin(th) * beta**2 / var, (alpha * beta)**2 / var


def curvature_coefficients(th):
    c, s, var = np.cos(th), np.sin(th), depth_variance(th)
    p0, w2 = offset_moments(th)
    v0 = flat_speed(th)
    Kx = v0 * depth / (c * var) * (c**2 * (w2 + p0**2) / 2
                                  - s**2 * beta**4 / var)
    Ky = v0 * depth * c * beta**2 / (2 * var)
    return Kx, Ky


def full_dispersion(th, kx, ky):
    c, s, var = np.cos(th), np.sin(th), depth_variance(th)
    p0, w2 = offset_moments(th)
    chi = np.exp(1j * kx * p0 - kx**2 * w2 / 2 - ky**2 * beta**2 / 2)
    return -flat_speed(th) / (c * var) * (
        depth * c**2 * (chi - 1) + 1j * kx * s * beta**2 * chi)


# Direct evaluation: sum the three-dimensional energy clouds of all ions that
# enter a corrugated surface h = A cos(phase), with no linearization.
step = 0.1
P, Q2 = np.meshgrid(np.arange(-8, 8 + step / 2, step),
                    np.arange(-5, 5 + step / 2, step), indexing="ij")
cloud_norm = (2 * np.pi)**1.5 * alpha * beta**2
strength = (J * omega * yield_normal * np.sqrt(2 * np.pi) * alpha
            * np.exp(depth**2 / (2 * alpha**2)))


def direct_height_rate(th, kx, ky, A, phases):
    c, s = np.cos(th), np.sin(th)
    rates = []
    for t in phases:
        phase = t + kx * P + ky * Q2
        dz = A * (np.cos(phase) - np.cos(t))
        arriving = c - s * A * kx * np.sin(phase)
        cx, cy, cz = P + depth * s, Q2, dz - depth * c
        along = cx * s - cz * c
        across2 = cx**2 + cy**2 + cz**2 - along**2
        cloud = np.exp(-along**2 / (2 * alpha**2)
                       - across2 / (2 * beta**2)) / cloud_norm
        normal_speed = strength * np.sum(arriving * cloud) * step**2
        slope2 = (kx**2 + ky**2) * (A * np.sin(t))**2
        rates.append(-np.sqrt(1 + slope2) * normal_speed)
    return np.array(rates)


def direct_sigma(th, kx, ky, A=1e-3, harmonic=1, count=16):
    t = 2 * np.pi * np.arange(count) / count
    rate = direct_height_rate(th, kx, ky, A, t)
    return 2 / (count * A) * np.sum(rate * np.exp(-1j * harmonic * t))


def direct_K(th, axis):
    def ratio(k):
        kx, ky = (k, 0.0) if axis == "x" else (0.0, k)
        return direct_sigma(th, kx, ky).real / k**2
    return (4 * ratio(0.02) - ratio(0.04)) / 3


# Flat erosion, complete dispersion and curvature coefficients
for deg in (0, 30, 45, 65):
    th = np.radians(deg)
    flat = -direct_height_rate(th, 0.0, 0.0, 0.0, [0.0])[0]
    assert abs(flat / flat_speed(th) - 1) < 1e-8
    for kx, ky in ((0.3, 0.0), (0.0, 0.7), (0.9, 0.5)):
        exact = full_dispersion(th, kx, ky)
        assert abs(direct_sigma(th, kx, ky) - exact) < 1e-4 * abs(exact)
    Kx_th, Ky_th = curvature_coefficients(th)
    scale = max(abs(Kx_th), Ky_th)
    assert abs(direct_K(th, "x") - Kx_th) < 2e-4 * scale
    assert abs(direct_K(th, "y") - Ky_th) < 2e-4 * scale

v0 = flat_speed(theta)
Kx, Ky = curvature_coefficients(theta)
B = diffusion_B(temperature)
K = max(Kx, Ky)
k_star = np.sqrt(K / (2 * B))
wavelength = 2 * np.pi / k_star
rate_star = K**2 / (4 * B)

# Drift velocity of a long wave along the beam projection
var = depth_variance(theta)
c, s = np.cos(theta), np.sin(theta)
drift = v0 * s * beta**2 / (c * var) * (1 - (depth * c)**2 / var)
assert abs(-direct_sigma(theta, 0.01, 0.0).imag / 0.01 / drift - 1) < 1e-3

# Surface diffusion from a numerical variation of the surface energy
n = 63
dx = wavelength / n
x = dx * np.arange(n)
wave_numbers = 2 * np.pi * np.fft.fftfreq(n, dx)


def derivative(f):
    return np.fft.ifft(1j * wave_numbers * np.fft.fft(f)).real


def surface_energy(h):
    return gamma * dx * np.sum(np.sqrt(1 + derivative(h)**2))


h_wave = 0.01 * np.cos(k_star * x)
bump = 1e-3
mu = np.empty(n)
for j in range(n):
    e = np.zeros(n)
    e[j] = bump
    mu[j] = omega * (surface_energy(h_wave + e)
                     - surface_energy(h_wave - e)) / (2 * bump * dx)
atom_current = (-diffusivity(temperature) * site_density
                / (kB * temperature) * derivative(mu))
h_rate = -omega * derivative(atom_current)
decay = -np.dot(h_rate, h_wave) / np.dot(h_wave, h_wave)
assert abs(decay / (B * k_star**4) - 1) < 1e-3

# Selection: search a quadrant of wavevectors, up to 0.5 nm^-1 along each axis,
# below and above the switch
k_axis = np.linspace(0, 0.5, 501)
GX, GY = np.meshgrid(k_axis, k_axis, indexing="ij")
for deg, winner in ((45, "x"), (65, "y")):
    th = np.radians(deg)
    a_x, a_y = curvature_coefficients(th)
    k_pred = np.sqrt(max(a_x, a_y) / (2 * B))
    r_pred = max(a_x, a_y)**2 / (4 * B)
    long_wave = a_x * GX**2 + a_y * GY**2 - B * (GX**2 + GY**2)**2
    i, j = np.unravel_index(np.argmax(long_wave), long_wave.shape)
    main, other = (i, j) if winner == "x" else (j, i)
    assert other == 0 and abs(k_axis[main] - k_pred) <= 0.001
    assert abs(long_wave[i, j] / r_pred - 1) < 1e-3
    complete = full_dispersion(th, GX, GY).real - B * (GX**2 + GY**2)**2
    i, j = np.unravel_index(np.argmax(complete), complete.shape)
    assert (j if winner == "x" else i) == 0


def direct_growth(kx, ky):
    return direct_sigma(theta, kx, ky).real - B * (kx**2 + ky**2)**2


peak = direct_growth(k_star, 0.0)
for kx, ky in ((0.9 * k_star, 0), (1.1 * k_star, 0), (0, k_star),
               (k_star / np.sqrt(2), k_star / np.sqrt(2))):
    assert direct_growth(kx, ky) < peak

# Angle at which the ripple orientation switches
g = alpha**2 - beta**2
b_lin = beta**2 * (depth**2 - g)
cos2 = (-b_lin + np.sqrt(b_lin**2 + 8 * g**2 * beta**4)) / (2 * g**2)
assert depth**2 * beta**2 > alpha**2 * (3 * beta**2 - alpha**2) and cos2 < 1
theta_switch = np.arccos(np.sqrt(cos2))
assert abs(direct_K(theta_switch, "x") / direct_K(theta_switch, "y") - 1) < 1e-3


# Narrowing of the power spectrum along the selected axis
def spectrum_width(growth_exponent):
    u = np.linspace(0, 2, 40001)
    weight = np.exp(2 * growth_exponent * (K * (u * k_star)**2
                    - B * (u * k_star)**4) / rate_star - 2 * growth_exponent)
    mean = np.sum(u * weight) / np.sum(weight)
    return np.sqrt(np.sum((u - mean)**2 * weight) / np.sum(weight))


# the width law is a late-time limit, with corrections of order 1/exponent
assert abs(spectrum_width(200) * 4 * np.sqrt(200) - 1) < 0.02

# Next sputtering term, -B_ion k^4 along x
p0, w2 = offset_moments(theta)
m3 = p0**3 + 3 * p0 * w2
m4 = p0**4 + 6 * p0**2 * w2 + 3 * w2**2
B_ion = v0 / (c * var) * (depth * c**2 * m4 / 24 + s * beta**2 * m3 / 6)


def fourth_order(k):
    return (Kx - direct_sigma(theta, k, 0.0).real / k**2) / k**2


assert abs((4 * fourth_order(0.1) - fourth_order(0.2)) / 3 / B_ion - 1) < 0.01
T_equal = brentq(lambda T: diffusion_B(T) / B_ion - 1, 300, 600)


def complete_wavelength(T):
    best = minimize_scalar(
        lambda k: -(full_dispersion(theta, k, 0.0).real - diffusion_B(T) * k**4),
        bounds=(0.01, 1.5), method="bounded", options={"xatol": 1e-9})
    return 2 * np.pi / best.x


def simple_wavelength(T, Q=barrier):
    return 2 * np.pi * np.sqrt(2 * diffusion_B(T, Q) / K)


assert abs(complete_wavelength(temperature) / wavelength - 1) < 0.02


# Momentum-driven displacement of atoms along the tilted surface
def mass_current(th, slope_x, slope_y, displacement):
    m = np.array([np.sin(th), 0, -np.cos(th)])
    normal = np.array([-slope_x, -slope_y, 1.0])
    normal /= np.linalg.norm(normal)
    hit = -np.dot(m, normal)
    return J * omega * displacement * hit * (m + hit * normal)


displacement = 5.0                           # atom nm per ion, assumed equal at all angles
eps = 1e-5
for deg in (0, 20, 45, 65):
    th = np.radians(deg)
    jx = (mass_current(th, eps, 0, displacement)
          - mass_current(th, -eps, 0, displacement))[0] / (2 * eps)
    jy = (mass_current(th, 0, eps, displacement)
          - mass_current(th, 0, -eps, displacement))[1] / (2 * eps)
    unit = J * omega * displacement
    assert abs(-jx - unit * np.cos(2 * th)) < 1e-6 * unit
    assert abs(-jy - unit * np.cos(th)**2) < 1e-6 * unit
critical_displacement = curvature_coefficients(0.0)[0] / (J * omega)
th40 = np.radians(40)
shift40 = (J * omega * displacement * np.cos(2 * th40)
           / curvature_coefficients(th40)[0])
Ky_shifted = Ky - J * omega * displacement * c**2

# Finite slope: first and second harmonics of the direct erosion rate
A_slope = 0.1 / k_star
linear = full_dispersion(theta, k_star, 0.0).real
finite = direct_sigma(theta, k_star, 0.0, A_slope, 1, 32).real
second = abs(direct_sigma(theta, k_star, 0.0, A_slope, 2, 32))

print(f"Energy depth, widths along/across: {depth}, {alpha}, {beta} nm")
print(f"Incidence angle: {np.degrees(theta):.1f} deg")
print(f"Ion flux: {flux_cm:.2e} cm^-2 s^-1")
print(f"Ion current density: {flux_cm * const.e * 1e6:.1f} uA/cm2")
print(f"Yield at normal incidence (input): {yield_normal:.2f} atoms/ion")
print(f"Yield at the example angle: {sputter_yield(theta):.3f} atoms/ion")
print(f"Cube edge: {lattice} nm; atomic volume: {omega:.5f} nm^3")
print(f"Surface site density: {site_density:.2f} nm^-2")
print(f"Surface energy: {gamma_SI:.2f} J/m^2 = {gamma:.3f} eV/nm^2")
print(f"Diffusion prefactor: {D0_cm:.1e} cm2/s; barrier: {barrier} eV")
print(f"Temperature: {temperature:.0f} K; kT: {kB * temperature:.5f} eV")
print(f"Surface diffusivity: {diffusivity(temperature):.3f} nm^2/s")
print(f"Depth variance Delta^2: {var:.4f} nm^2")
print(f"Mean entry offset p0: {p0:.4f} nm; variance w^2: {w2:.4f} nm^2")
print(f"Flat erosion speed v0: {v0:.4f} nm/s")
print(f"Kx: {Kx:.4f} nm^2/s; Ky: {Ky:.4f} nm^2/s")
print(f"Direct quadrature Kx: {direct_K(theta, 'x'):.4f} nm^2/s")
print(f"Direct quadrature Ky: {direct_K(theta, 'y'):.4f} nm^2/s")
print(f"Diffusion coefficient B: {B:.4f} nm^4/s")
print(f"Selected wavenumber k*: {k_star:.4f} nm^-1")
print(f"Selected wavelength: {wavelength:.2f} nm")
print(f"Greatest growth rate R*: {rate_star:.4e} s^-1")
print(f"Amplitude e-fold time: {1 / rate_star:.1f} s")
print(f"Fluence per e-fold: {flux_cm / rate_star:.3e} cm^-2")
print(f"Depth eroded per e-fold: {v0 / rate_star:.1f} nm")
print(f"Long-wave drift velocity along +x: {drift:.4f} nm/s")
print(f"Orientation switch angle: {np.degrees(theta_switch):.2f} deg")
print(f"Relative on-axis spectral width at R*t=10, sum: {spectrum_width(10):.4f}")
print(f"Relative on-axis spectral width at R*t=10, law: {1/(4*np.sqrt(10)):.4f}")
for T in (550, 600, 650):
    print(f"Wavelength at {T} K, long-wave formula: {simple_wavelength(T):.2f} nm")
    print(f"Wavelength at {T} K, full dispersion: {complete_wavelength(T):.2f} nm")
print(f"Wavelength at 600 K, barrier 0.1 eV lower: "
      f"{simple_wavelength(temperature, barrier - 0.1):.1f} nm")
print(f"k* times largest cloud width: {k_star * alpha:.4f}")
print(f"k* times energy depth: {k_star * depth:.4f}")
print(f"Sputtering fourth-order B_ion: {B_ion:.5f} nm^4/s")
print(f"Ratio B_ion/B: {B_ion / B:.5f}")
print(f"Temperature where B equals B_ion: {T_equal:.1f} K")
print(f"Amplitude at slope 0.1: {A_slope:.3f} nm")
print(f"Sputter roughening change at slope 0.1: {100*(finite/linear-1):.2f} %")
print(f"Second harmonic / sputter roughening, slope 0.1: {second/linear:.3f}")
print(f"Displacement that stabilizes 0 deg: {critical_displacement:.3f} atom nm/ion")
print(f"Assumed displacement, equal at all angles: {displacement:.1f} atom nm/ion")
print(f"Its reduction of Kx at 40 deg, share of Kx: {shift40:.3f}")
print(f"Ky at 45 deg with that displacement: {Ky_shifted:.4f} nm^2/s")
print(f"Uphill drift per unit slope that doubles Kx: {Kx / v0:.4f} nm")
print("all tests passed")
```

Output:

```
Energy depth, widths along/across: 1.5, 0.8, 0.6 nm
Incidence angle: 45.0 deg
Ion flux: 1.00e+15 cm^-2 s^-1
Ion current density: 160.2 uA/cm2
Yield at normal incidence (input): 2.00 atoms/ion
Yield at the example angle: 4.261 atoms/ion
Cube edge: 0.352 nm; atomic volume: 0.01090 nm^3
Surface site density: 20.34 nm^-2
Surface energy: 2.00 J/m^2 = 12.483 eV/nm^2
Diffusion prefactor: 1.0e-03 cm2/s; barrier: 1.2 eV
Temperature: 600 K; kT: 0.05170 eV
Surface diffusivity: 8.326 nm^2/s
Depth variance Delta^2: 0.5000 nm^2
Mean entry offset p0: -0.7637 nm; variance w^2: 0.4608 nm^2
Flat erosion speed v0: 0.3285 nm/s
Kx: 0.1831 nm^2/s; Ky: 0.1254 nm^2/s
Direct quadrature Kx: 0.1831 nm^2/s
Direct quadrature Ky: 0.1254 nm^2/s
Diffusion coefficient B: 4.8603 nm^4/s
Selected wavenumber k*: 0.1373 nm^-1
Selected wavelength: 45.78 nm
Greatest growth rate R*: 1.7249e-03 s^-1
Amplitude e-fold time: 579.7 s
Fluence per e-fold: 5.797e+17 cm^-2
Depth eroded per e-fold: 190.4 nm
Long-wave drift velocity along +x: -0.2956 nm/s
Orientation switch angle: 53.62 deg
Relative on-axis spectral width at R*t=10, sum: 0.0811
Relative on-axis spectral width at R*t=10, law: 0.0791
Wavelength at 550 K, long-wave formula: 16.65 nm
Wavelength at 550 K, full dispersion: 16.86 nm
Wavelength at 600 K, long-wave formula: 45.78 nm
Wavelength at 600 K, full dispersion: 45.85 nm
Wavelength at 650 K, long-wave formula: 107.39 nm
Wavelength at 650 K, full dispersion: 107.42 nm
Wavelength at 600 K, barrier 0.1 eV lower: 120.4 nm
k* times largest cloud width: 0.1098
k* times energy depth: 0.2059
Sputtering fourth-order B_ion: 0.01602 nm^4/s
Ratio B_ion/B: 0.00330
Temperature where B equals B_ion: 477.7 K
Amplitude at slope 0.1: 0.729 nm
Sputter roughening change at slope 0.1: -2.15 %
Second harmonic / sputter roughening, slope 0.1: 0.570
Displacement that stabilizes 0 deg: 0.844 atom nm/ion
Assumed displacement, equal at all angles: 5.0 atom nm/ion
Its reduction of Kx at 40 deg, share of Kx: 0.537
Ky at 45 deg with that displacement: -0.1472 nm^2/s
Uphill drift per unit slope that doubles Kx: 0.5575 nm
all tests passed
```
